# The frozen lattice charge left behind by a removed polaron: a program that tests the result

```python
# RESULT UNDER TEST
# A charge q relaxes an insulator (static constant eps_0, clamped-ion constant
# eps_inf). Remove q with the ions frozen: the ions keep the charge
#     Q_pol = -q (1 - eps_inf/eps_0),
# and its far field is screened by eps_inf.
# Microscopic test model: a lattice of sites, each with an electronic dipole
# (polarizability alpha_e) and an ionic dipole (alpha_i), all coupled by the
# full dipole interaction. Lattice part: Gaussian units, q = 1, fcc edge = 1.
# Example part: charges in e, lengths in nm, potentials in V.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import erf, erfc

FCC = 0.5 * np.array([[0., 1., 1.], [1., 0., 1.], [1., 1., 0.]])
SHIFTS = np.array(list(itertools.product(range(-3, 4), repeat=3)))
ETA = 3.0        # Ewald splitting parameter
WIDTH = 0.25     # Gaussian width of the localized charge
I3 = np.eye(3)


def lattice_sums(k, cell):
    """Dipole coupling T(k), field of the charge on the sites, vacuum energy."""
    volume = abs(np.linalg.det(cell))
    recip = 2 * np.pi * np.linalg.inv(cell).T
    site = cell.sum(axis=0) / 2          # the charge sits at an inversion centre
    T = np.tile(4 * ETA**3 / (3 * np.sqrt(np.pi)) * I3, (len(k), 1, 1))
    field = np.zeros((len(k), 3), complex)
    vacuum = np.zeros(len(k))
    for m in SHIFTS:
        K = k + m @ recip
        K2 = np.sum(K * K, axis=1)
        keep = K2 > 1e-12                # the uniform background removes K = 0
        w = np.where(keep, 4 * np.pi / volume / np.where(keep, K2, 1.0), 0.0)
        T -= (w * np.exp(-K2 / (4 * ETA**2)))[:, None, None] \
            * K[:, :, None] * K[:, None, :]
        amp = w * np.exp(-K2 * WIDTH**2 / 2) * np.exp(-1j * (K @ site))
        field += -1j * K * amp[:, None]
        vacuum += 0.5 * w * np.exp(-K2 * WIDTH**2)
        if np.any(m):
            R = m @ cell
            r = np.linalg.norm(R)
            g = 2 * ETA / np.sqrt(np.pi) * np.exp(-(ETA * r)**2)
            b = erfc(ETA * r) / r**3 + g / r**2
            c = 3 * erfc(ETA * r) / r**5 + g * (2 * ETA**2 + 3 / r**2) / r**2
            T += np.cos(k @ R)[:, None, None] * (c * np.outer(R, R) - b * I3)
    return T, field, vacuum


def respond(T, alpha, drive):
    """Dipoles p that satisfy p = alpha (drive + T p)."""
    return np.linalg.solve(I3 / alpha - T, drive[..., None])[..., 0]


def apply(T, p):
    return np.einsum('kab,kb->ka', T, p)


def relax_then_remove(T, field, alpha_e, alpha_t):
    """Relax with the charge; then remove it with the ionic dipoles fixed."""
    p_all = respond(T, alpha_t, field)
    local = p_all / alpha_t
    p_ion = (alpha_t - alpha_e) * local
    p_el_with = alpha_e * local
    p_el_without = respond(T, alpha_e, apply(T, p_ion))
    return p_ion, p_el_with, p_el_without


def far_charges(direction, cell, alpha_e, alpha_t):
    """Long-wave charges: relaxed total, frozen total, bare ionic."""
    k = 1e-3 * np.array([direction]) / np.linalg.norm(direction)
    T, field, _ = lattice_sums(k, cell)
    p_ion, p_with, p_without = relax_then_remove(T, field, alpha_e, alpha_t)
    phase = np.exp(1j * (k[0] @ cell.sum(axis=0)) / 2)
    bound = lambda p: (-1j * (k[0] @ p[0]) * phase).real
    return 1 + bound(p_ion + p_with), bound(p_ion + p_without), bound(p_ion)


def transverse_eps(axis, cell, alpha):
    """Dielectric constant along an axis from a transverse long wave."""
    k = 1e-3 * I3[[(axis + 1) % 3]]
    T, _, _ = lattice_sums(k, cell)
    p = respond(T, alpha, I3[[axis]])
    return 1 + 4 * np.pi * p[0, axis] / abs(np.linalg.det(cell))


def polarizability(eps, cell):
    volume = abs(np.linalg.det(cell))
    return 3 * volume / (4 * np.pi) * (eps - 1) / (eps + 2)


def madelung(cell, eta=ETA):
    """Potential at a unit charge from its images and uniform background."""
    volume = abs(np.linalg.det(cell))
    recip = 2 * np.pi * np.linalg.inv(cell).T
    m = SHIFTS[np.any(SHIFTS != 0, axis=1)]
    r = np.linalg.norm(m @ cell, axis=1)
    G2 = np.sum((m @ recip)**2, axis=1)
    return (np.sum(erfc(eta * r) / r)
            + 4 * np.pi / volume * np.sum(np.exp(-G2 / (4 * eta**2)) / G2)
            - 2 * eta / np.sqrt(np.pi) - np.pi / (volume * eta**2))


def frozen_charge(q, eps_inf, eps_0):
    return -q * (1 - eps_inf / eps_0)


# Example inputs: self-trapped hole in amorphous gallium oxide, rough values
q, eps_inf, eps_0 = 1.0, 3.6, 10.0
Q_pol = frozen_charge(q, eps_inf, eps_0)

# TEST 1: far charge and Born factor of the microscopic lattice
for e_inf, e_0 in ((eps_inf, eps_0), (2.5, 6.0)):
    a_e, a_t = polarizability(e_inf, FCC), polarizability(e_0, FCC)
    got_inf, got_0 = transverse_eps(0, FCC, a_e), transverse_eps(0, FCC, a_t)
    assert abs(got_inf - e_inf) < 1e-3 and abs(got_0 - e_0) < 1e-3
    T, _, _ = lattice_sums(1e-3 * I3[[2]], FCC)
    ion = I3[[0]]
    born = 1 + respond(T, a_e, apply(T, ion))[0, 0]
    assert abs(born - (e_inf + 2) / 3) < 1e-3
    for n in ([1, 0, 0], [1, 1, 1], [1, 2, 3]):
        relaxed, frozen, bare = far_charges(n, FCC, a_e, a_t)
        expected = frozen_charge(1.0, got_inf, got_0)
        assert abs(relaxed - 1 / got_0) < 1e-4
        assert abs(frozen - expected / got_inf) < 1e-4
        assert abs(born * bare - expected) < 1e-3
        assert abs(bare - expected) > 0.1     # in this point-dipole model bare ionic dipoles do not suffice
    if e_inf == eps_inf:
        lattice_print = (got_inf, got_0, relaxed, frozen, bare, born)

# TEST 2: anisotropic lattice, law for each wavevector direction
alpha_e, alpha_t = polarizability(eps_inf, FCC), polarizability(eps_0, FCC)
stretched = FCC * np.array([1.0, 1.0, 1.05])
tensor_inf = np.array([transverse_eps(i, stretched, alpha_e) for i in range(3)])
tensor_0 = np.array([transverse_eps(i, stretched, alpha_t) for i in range(3)])
for n in ([1, 0, 0], [0, 0, 1], [1, 0, 2]):
    n2 = np.array(n)**2 / np.sum(np.array(n)**2)
    along_inf, along_0 = n2 @ tensor_inf, n2 @ tensor_0
    _, frozen, _ = far_charges(n, stretched, alpha_e, alpha_t)
    assert abs(frozen - frozen_charge(1.0, along_inf, along_0) / along_inf) < 1e-4
Q_x = frozen_charge(1.0, tensor_inf[0], tensor_0[0])
Q_z = frozen_charge(1.0, tensor_inf[2], tensor_0[2])
assert abs(Q_x - Q_z) > 1e-3

# TEST 3: explicit supercell energies at fixed ions, E(q) - E(0)
def vertical_energy(N):
    frac = (np.arange(N) - N // 2) / N
    grid = np.array(list(itertools.product(frac, repeat=3)))
    T, field, vacuum = lattice_sums(grid @ (2 * np.pi * np.linalg.inv(FCC).T), FCC)
    p_ion, p_with, p_without = relax_then_remove(T, field, alpha_e, alpha_t)

    def energy(p_el, drive):
        p = p_el + p_ion
        return (np.sum(abs(p_el)**2) / (2 * alpha_e)
                - np.sum(drive.conj() * p).real
                - 0.5 * np.sum(p.conj() * apply(T, p)).real) / N**3
    return energy(p_with, field) + vacuum.sum() / N**3 - energy(p_without, 0 * field)


sizes = np.array([8, 12, 16, 20])
energies = np.array([vertical_energy(N) for N in sizes])
powers = np.column_stack([1.0 / sizes**p for p in (0, 1, 3, 5)])
slope = np.linalg.solve(powers, energies)[1]
slope_law = madelung(FCC) * ((q + Q_pol)**2 - Q_pol**2) / (2 * eps_inf)
assert abs(madelung(FCC) - madelung(FCC, 2.7)) < 1e-6
assert abs(slope / slope_law - 1) < 0.01      # remainder of the size expansion

# TEST 4: a nonlinear core does not change the far charge or far potential
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm for charge e
core_width = 0.12          # nm, chosen Gaussian width of the hole
saturation = 0.8           # V/nm, chosen field where ionic response saturates
step, outer = 0.01, 12.0   # nm
n_cells = int(round(outer / step))
face = step * np.arange(1, n_cells + 1)
x = face / core_width
enclosed = erf(x / np.sqrt(2)) - np.sqrt(2 / np.pi) * x * np.exp(-x**2 / 2)
D = coulomb * q * enclosed / face**2


def ionic(E):
    return (eps_0 - eps_inf) * E / np.sqrt(1 + (E / saturation)**2)


low, high = np.zeros(n_cells), D / eps_inf
for _ in range(60):
    mid = (low + high) / 2
    too_small = eps_inf * mid + ionic(mid) < D
    low, high = np.where(too_small, mid, low), np.where(too_small, high, mid)
Q_nonlinear = -face**2 * ionic(mid) / coulomb
conduct = eps_inf * face**2 / step
conduct[-1] *= 2                              # half cell to the grounded shell
bands = np.zeros((3, n_cells))
bands[0, 1:] = -conduct[:-1]
bands[1] = conduct + np.concatenate([[0], conduct[:-1]])
bands[2, :-1] = -conduct[:-1]
phi = solve_banded((1, 1), bands, coulomb * np.diff(Q_nonlinear, prepend=0))
centre = face - step / 2
for r in (3.0, 5.0):
    i = np.argmin(abs(centre - r))
    law = coulomb * Q_pol / eps_inf * (1 / centre[i] - 1 / outer)
    assert abs(phi[i] / law - 1) < 2e-3       # residual saturation and grid
assert abs(Q_nonlinear[-1] / Q_pol - 1) < 1e-3
at = lambda r: Q_nonlinear[int(round(r / step)) - 1]
assert abs(at(0.3) / Q_pol - 1) > 0.05        # the core really is nonlinear

# WORKED EXAMPLE
print(f"q = {q:.0f} e, eps_inf = {eps_inf}, eps_0 = {eps_0} (rough inputs)")
print(f"Q_pol = {Q_pol:.3f} e = {Q_pol * const.e:.3e} C")
print(f"far charge seen, relaxed hole: {q / eps_0:.4f} e")
print(f"far charge seen, after removal: {Q_pol / eps_inf:.4f} e")
for r in (1.0, 2.0, 3.0):
    print(f"r = {r:.0f} nm: potential before {coulomb * q / eps_0 / r:.4f} V, "
          f"after {coulomb * Q_pol / eps_inf / r:.4f} V")
print(f"after, wrongly screened by eps_0, 1 nm: {coulomb * Q_pol / eps_0:.4f} V")
field_2nm = coulomb * Q_pol / eps_inf / 4 * 10
print(f"radial field after removal at 2 nm: {field_2nm:.3f} MV/cm")

names = ("eps_inf", "eps_0", "relaxed far charge (e)", "frozen far charge (e)",
         "bare ionic charge (e)", "Born factor")
for name, value in zip(names, lattice_print):
    print(f"lattice model, {name}: {value:.4f}")
print(f"stretched lattice eps_inf x, z: {tensor_inf[0]:.3f}, {tensor_inf[2]:.3f}")
print(f"stretched lattice eps_0 x, z: {tensor_0[0]:.3f}, {tensor_0[2]:.3f}")
print(f"stretched lattice Q_pol x, z: {Q_x:.4f}, {Q_z:.4f} e")
print(f"supercell 1/N slope: computed {slope:.5f}, law {slope_law:.5f} (e^2/a)")

box = 1.5                                     # nm, chosen cubic cell edge
v_box = coulomb * madelung(np.eye(3)) / box
print(f"cubic Madelung number v_L L: {madelung(np.eye(3)):.4f}")
print(f"cell edge {box} nm, v_L = {v_box:.3f} V per e")
error = v_box * ((q + Q_pol)**2 - Q_pol**2) / (2 * eps_inf)
print(f"leading-order size error of E(q)-E(0), with Q_pol: {error:.3f} eV")
print(f"same, q alone with eps_inf: {v_box * q**2 / 2 / eps_inf:.3f} eV")
print(f"same, q alone with eps_0: {v_box * q**2 / 2 / eps_0:.3f} eV")

# SIZE OF NEGLECTED EFFECTS
print(f"hole width {core_width} nm (chosen), saturation field "
      f"{saturation * 10:.0f} MV/cm (chosen)")
x_half = 0.5 / core_width
outside = erfc(x_half / np.sqrt(2)) + np.sqrt(2 / np.pi) * x_half * np.exp(-x_half**2 / 2)
print(f"hole charge beyond 0.5 nm: {outside:.1e} e")
for r in (0.3, 0.5, 1.0, 3.0):
    print(f"nonlinear core: ionic charge within {r} nm = {at(r):.4f} e")
for e_dir in (0.9 * eps_0, 1.1 * eps_0):
    print(f"eps_0 = {e_dir:.1f}: Q_pol = {frozen_charge(q, eps_inf, e_dir):.3f} e")
depth, ox_inf, ox_0 = 15.0, 2.1, 3.9          # nm; rough SiO2 constants
image = lambda e1, e2: coulomb * q * (e1 - e2) / (e1 + e2) / e1 / (2 * depth)
shift = image(eps_0, ox_0) - image(eps_inf, ox_inf)
print(f"SiO2 (eps {ox_inf}, {ox_0}) at {depth:.0f} nm: shift {shift * 1e3:.2f} mV")
temperature, density = 300.0, 1e16            # K, cm^-3 (chosen)
debye = np.sqrt(eps_0 * const.epsilon_0 * const.k * temperature
                / (density * 1e6 * const.e**2)) * 1e9
print(f"Debye length, {density:.0e} cm^-3, {temperature:.0f} K: {debye:.1f} nm")
phonon = 0.060                                # eV, rough longitudinal phonon
period = const.h / (phonon * const.e) * 1e15
print(f"phonon {phonon * 1e3:.0f} meV (rough): period {period:.1f} fs")
print(f"frozen charge changes by 1% after "
      f"{period * np.arccos(0.99) / (2 * np.pi):.2f} fs")
print("all tests passed")
```

Running it gives:

```
q = 1 e, eps_inf = 3.6, eps_0 = 10.0 (rough inputs)
Q_pol = -0.640 e = -1.025e-19 C
far charge seen, relaxed hole: 0.1000 e
far charge seen, after removal: -0.1778 e
r = 1 nm: potential before 0.1440 V, after -0.2560 V
r = 2 nm: potential before 0.0720 V, after -0.1280 V
r = 3 nm: potential before 0.0480 V, after -0.0853 V
after, wrongly screened by eps_0, 1 nm: -0.0922 V
radial field after removal at 2 nm: -0.640 MV/cm
lattice model, eps_inf: 3.6000
lattice model, eps_0: 10.0000
lattice model, relaxed far charge (e): 0.1000
lattice model, frozen far charge (e): -0.1778
lattice model, bare ionic charge (e): -0.3429
lattice model, Born factor: 1.8667
stretched lattice eps_inf x, z: 3.390, 3.355
stretched lattice eps_0 x, z: 8.620, 8.271
stretched lattice Q_pol x, z: -0.6067, -0.5944 e
supercell 1/N slope: computed 0.17828, law 0.17830 (e^2/a)
cubic Madelung number v_L L: -2.8373
cell edge 1.5 nm, v_L = -2.724 V per e
leading-order size error of E(q)-E(0), with Q_pol: 0.106 eV
same, q alone with eps_inf: -0.378 eV
same, q alone with eps_0: -0.136 eV
hole width 0.12 nm (chosen), saturation field 8 MV/cm (chosen)
hole charge beyond 0.5 nm: 6.0e-04 e
nonlinear core: ionic charge within 0.3 nm = -0.3062 e
nonlinear core: ionic charge within 0.5 nm = -0.5751 e
nonlinear core: ionic charge within 1.0 nm = -0.6362 e
nonlinear core: ionic charge within 3.0 nm = -0.6400 e
eps_0 = 9.0: Q_pol = -0.600 e
eps_0 = 11.0: Q_pol = -0.673 e
SiO2 (eps 2.1, 3.9) at 15 nm: shift -1.40 mV
Debye length, 1e+16 cm^-3, 300 K: 37.8 nm
phonon 60 meV (rough): period 68.9 fs
frozen charge changes by 1% after 1.55 fs
all tests passed
```
